# Rotational gain distribution and P-branch dominance in molecular lasers

## Statement

Let a linear molecule have an upper vibrational level with total population density $N_u$ and a lower one with $N_l$, each with thermalised rotation at temperature $T$ and the same rotational constant $B$ (a wavenumber). Put

$$b=\frac{hcB}{kT},\qquad r=\frac{N_u}{N_l}.$$

$J$ is the rotational quantum number of the **lower** laser level. P($J$) starts from upper level $J-1$, and R($J$) from upper level $J+1$. Under the premises below:

1. The line-centre gains are proportional, with one common factor, to
$$G_P(J)=J\left[r\,e^{-bJ(J-1)}-e^{-bJ(J+1)}\right],$$
$$G_R(J)=(J+1)\left[r\,e^{-b(J+1)(J+2)}-e^{-bJ(J+1)}\right].$$
2. P($J$) has gain if and only if $r>e^{-2bJ}$, which permits $N_u<N_l$. R($J$) has gain if and only if $r>e^{2b(J+1)}$, which requires $N_u>N_l$.
3. Of two lines that share an upper level, the P line is the stronger whenever it has gain.
4. As a function of continuous $J$, the rotational population peaks at $J_{\rm pop}=\sqrt{kT/(2hcB)}-\tfrac12$. The P-branch gain peaks at the root $J_*$ in the gain region ($J>0$, $r>e^{-2bJ}$) of
$$2bJ-\frac1J=b\coth\!\left(bJ+\tfrac12\ln r\right).$$
5. For equally strong Lorentzian lines with spacing $d$ and half width at half maximum $w$, the ratio of minimum to maximum gain is $\tanh^2(\pi w/d)$.

## Premises

- The rotational energies are $hcBJ(J+1)$ in both vibrational levels, with degeneracy $2J+1$.
- The transition dipole lies along the molecular axis, and neither level has vibrational angular momentum.
- Symmetry may remove some values of $J$. Sums then run over the levels present, and the two rotational partition functions are taken as equal, $Q_u=Q_l=Q$.
- All lines have the same normalised profile $L$, for emission and absorption alike. Their contributions add, and no other band contributes.
- The refractive index is 1, and the slowly varying frequency factors of the gain are replaced by their values at the band centre $\tilde\nu_0$.

## Proof

### Line strengths

The dipole component along a fixed axis is proportional to $\cos\theta$. This operator connects $J$ with $J\pm1$ and leaves $M$ unchanged. The recursion relation of the spherical harmonics gives

$$\left|\langle J-1,M|\cos\theta|J,M\rangle\right|^2=\frac{J^2-M^2}{4J^2-1}.$$

Summing over the $2J-1$ common values of $M$,

$$\sum_{M=-(J-1)}^{J-1}\frac{J^2-M^2}{4J^2-1}
=\frac{(2J-1)J^2-\tfrac13(J-1)J(2J-1)}{(2J-1)(2J+1)}=\frac J3 .$$

By isotropy the three space directions contribute equally, so the total strength is $S=J$, the larger of the two quantum numbers. Hence $S=J$ for P($J$) and $S=J+1$ for R($J$).

From an upper level $J'$ the two strengths add up to $(J'+1)+J'=2J'+1$. If $A$ is the total spontaneous emission rate of the band, the rate on one line is therefore

$$A_{J'J}=A\,\frac{S}{2J'+1}.$$

### Gain of one line

Thermalised rotation means

$$N_{u,J'}=\frac{N_u}{Q}(2J'+1)e^{-bJ'(J'+1)},\qquad
N_{l,J}=\frac{N_l}{Q}(2J+1)e^{-bJ(J+1)} .$$

With $L$ normalised over wavenumber $\tilde\nu$, the Einstein relations give the gain coefficient

$$\gamma(\tilde\nu)=\frac{A_{J'J}}{8\pi c\,\tilde\nu_0^2}\,L(\tilde\nu-\tilde\nu_{J'J})
\left[N_{u,J'}-\frac{2J'+1}{2J+1}N_{l,J}\right].$$

Inserting the populations and $A_{J'J}$ cancels every degeneracy factor:

$$\gamma(\tilde\nu)=\frac{A\,N_l}{8\pi c\,\tilde\nu_0^2Q}\,L(\tilde\nu-\tilde\nu_{J'J})\;
S\left[r\,e^{-bJ'(J'+1)}-e^{-bJ(J+1)}\right].$$

Setting $J'=J-1$, $S=J$ gives $G_P$. Setting $J'=J+1$, $S=J+1$ gives $G_R$. This proves item 1.

### Thresholds

The P bracket is positive when $r>e^{b[J(J-1)-J(J+1)]}=e^{-2bJ}$. The R bracket is positive when $r>e^{b[(J+1)(J+2)-J(J+1)]}=e^{2b(J+1)}$. This proves item 2.

Both conditions merge if lines are numbered by $m=-J$ for P($J$) and $m=J+1$ for R($J$). The energy differences give the positions $\tilde\nu_m=\tilde\nu_0+2Bm$, and the strengths become

$$G_m=|m|\,e^{-bm^2}\left[r\,e^{-bm}-e^{bm}\right].$$

Thus line $m$ has gain exactly when $r>e^{2bm}=e^{hc(\tilde\nu_m-\tilde\nu_0)/kT}$. Lines below the band centre have the lower threshold.

### P-branch dominance

Take an upper level $J'\ge1$. Its lines are P($J'+1$) and R($J'-1$). Taking out the common factor $e^{-bJ'(J'+1)}$ leaves

$$G_P\propto(J'+1)\,p,\quad p=r-e^{-2b(J'+1)};\qquad
G_R\propto J'\,q,\quad q=r-e^{2bJ'} .$$

Since $e^{2bJ'}>e^{-2b(J'+1)}$, we have $p>q$. If $p>0$, then $(J'+1)p>J'p>J'q$, which proves item 3. Applied to the partner of the strongest R line with gain, it also shows that the strongest P line exceeds every R line.

### Peaks

The rotational population is proportional to $(2J+1)e^{-bJ(J+1)}$. Its logarithmic derivative vanishes when

$$\frac{2}{2J+1}=b(2J+1),$$

so $2J+1=\sqrt{2/b}$, which is $J_{\rm pop}$.

For the P branch, rewrite

$$G_P=2\sqrt r\,J\,e^{-bJ^2}\sinh\!\left(bJ+\tfrac12\ln r\right).$$

Where this is positive, its logarithmic derivative is

$$\frac1J-2bJ+b\coth\!\left(bJ+\tfrac12\ln r\right).$$

Each term decreases with $J$. The sum runs from $+\infty$ at the lower end of the gain region to $-\infty$ at large $J$, so there is one zero, and it is the maximum. This proves item 4.

For an empty lower level the hyperbolic cotangent is replaced by 1. The condition becomes $2bJ^2-bJ-1=0$, with positive root

$$J_0=\frac{1+\sqrt{1+8/b}}4 .$$

Because $\coth>1$ for a positive argument, population in the lower level moves the peak to higher $J$: $J_*>J_0$.

### Overlapping lines

For pressure-broadened lines take

$$L(x)=\frac{w/\pi}{x^2+w^2}.$$

Poisson summation over an infinite comb of equal lines gives, with $q_w=e^{-2\pi w/d}$,

$$\sum_nL(x-nd)=\frac1d\sum_{k=-\infty}^{\infty}q_w^{|k|}e^{2\pi ikx/d}
=\frac1d\,\frac{1-q_w^2}{1-2q_w\cos(2\pi x/d)+q_w^2}.$$

At a line centre the cosine is 1, and midway between lines it is $-1$. The ratio of the two values is

$$\left(\frac{1-q_w}{1+q_w}\right)^2=\tanh^2\frac{\pi w}{d},$$

which proves item 5.

## Numerical illustration: a multi-atmosphere CO₂ laser model

Consider a model of a CO₂ laser gas at 400 K and 8 atm with $N_u/N_l=$ 1.2. The assumed rotational constant is 0.4 cm⁻¹, and the assumed broadening coefficient (half width at half maximum) is 0.08 cm⁻¹ per atm. It is also assumed that the lower level has even $J$ and the upper level odd $J$. Levels above $J=200$ are left out of the model.

**Scales.** These inputs give $b=$ 0.00144. The sums over even and odd levels, 348 and 348, agree as the premise $Q_u=Q_l$ requires. The population peak is at $J_{\rm pop}=$ 18.1, the empty-lower-level gain peak at $J_0=$ 18.9, and the actual P-branch gain peak at $J_*=$ 20.8.

**Thresholds and strengths.** Comparing the values of $G$ next to each maximum selects P(20) and R(14) as the strongest lines of their branches.

| Quantity | P(20) | R(14) |
|---|---:|---:|
| Threshold value of $N_u/N_l$ | 0.944 | 1.04 |
| Relative strength $G$ | 2.96 | 1.66 |

As isolated lines, their gains have the ratio 1.79.

**Overlap.** The half width is $w=$ 0.640 cm⁻¹. With alternate levels missing, the lines of one branch are $d=4B=$ 1.60 cm⁻¹ apart. The equal-line formula gives a minimum-to-maximum ratio of 0.723. Summing all P and R lines with their actual strengths gives 0.713 for the gain midway between P(20) and P(22) relative to that at the centre of P(20). The two values agree within 5 percent. In the same full sum, the gain at the centre of P(20) is 1.79 times that at the centre of R(14).

**Continuous gain.** Use the coordinate $u=(\tilde\nu-\tilde\nu_0)/(2B)$ and put $a=w/(2B)$. The gain is then proportional to

$$\sum_m\frac{G_m}{(u-m)^2+a^2}.$$

Between P(40) and P(10), that is for $-40\le u\le-10$, the nearest P line is at most one unit away. The single maximum of $G_P$ puts the smallest strength in this interval at an end, here $G_P(40)=$ 1.31. The positive contribution is therefore at least

$$\frac{G_P(40)}{1+a^2},$$

which equals 0.798.

Absorption comes from lines with $r<e^{2bm}$. Here these are the R lines with $m\ge65$, at least $65+10$ units from every point of the interval. Dividing the sum of their absolute strengths by the square of this distance bounds their contribution by 1.54 × 10⁻⁶, which is smaller. The model gas therefore has positive gain at every wavenumber in an interval 24.0 cm⁻¹ wide. 